# Compositional pulling in coherent alloy films

## A small energy with a large effect

Take an indium gallium nitride film with 15% indium on its cation sites, grown coherently on gallium nitride at 1000 K. With rough typical material parameters, its strain energy is $0.0176$ eV per cation site, about one fifth of the thermal energy $kT=0.0862$ eV. Yet if indium and gallium mixed ideally, the strain at this composition would multiply their equilibrium ratio, for a given reservoir, by $0.071$, a suppression by a factor of about fourteen for these parameters. How can an energy well below $kT$ do this?

The composition responds to the change of the whole film's energy when one gallium atom is exchanged for indium. The energy per site may be small while its derivative with respect to composition is large.

Equations below are in atomic units, with $kT$ treated as an energy. Numerical energies are in eV, lattice parameters in angstrom, stiffnesses in GPa and film thicknesses in nm.

## The simplest film

Let the film be $A_{1-x}B_x$, with $x$ the fraction of $B$ on the mixed sites. It is uniform, and its in-plane lattice parameter is held at that of a thick substrate. Suppose first that the misfit is small and the stiffness does not depend on composition. If the substrate matches a relaxed film of composition $x_s$, the misfit strain is

$$e=-h(x-x_s),$$

where $h$ is the fractional increase of lattice parameter per unit $x$. The minus sign says that a film with too much of the larger species is compressed. The strain energy per site is quadratic,

$$w=Ke^2=Kh^2(x-x_s)^2 .$$

Now exchange one $A$ for one $B$ in a film of $N$ sites. The composition changes by $1/N$, and the energy by

$$N\left[w\left(x+\frac1N\right)-w(x)\right]=w'(x)+\frac{w''(x)}{2N}.$$

The expansion ends there because $w$ is quadratic. The factor $N$ cancels the smallness of $1/N$: one atom changes the mean misfit very little, but every site pays for the change. For a large film the exchange costs

$$w'=2Kh^2(x-x_s).$$

On a pure $A$ substrate, $x_s=0$ and $w'/w=2/x$. At $x=0.15$ this ratio is $13.3$, which answers the opening question. With $K=66.95$ eV and $h=0.1079$, values obtained below, the simple formula gives

$$w'=2(66.95)(0.1079)^2(0.15)=0.234\ \text{eV}.$$

The fuller calculation will give $0.2275$ eV.

**Limit: lattice match.** At $x=x_s$ the exchange cost vanishes. Below $x_s$ it is negative, so adding the larger species relieves tension. Pulling therefore acts toward the matched composition from both sides.

To see this in an equilibrium composition, let the film exchange atoms with a reservoir that fixes the potential difference $D=\mu_B-\mu_A$. For ideal mixing, an unstrained film has composition $x_0$ with $kT\ln[x_0/(1-x_0)]=D$. With strain,

$$kT\ln\frac{x}{1-x}+w'(x)=D .$$

The composition can also be found without this equation, by summing over every number $n$ of $B$ atoms on $N$ sites with weights

$$\binom Nn\exp\left\{\frac{nD-Nw(n/N)}{kT}\right\}.$$

For the nitride parameters, a substrate matched to $x=0.30$ and $N=4000$, this sum takes $x_0=0.10$ to $0.2407$, leaves $0.30$ at $0.3000$, and takes $0.60$ to $0.3597$.

The last case can be compared with the simple formula. Equilibrium requires

$$w'=0.0862\left[\ln\frac{0.60}{0.40}-\ln\frac{0.3597}{0.6403}\right]=0.085\ \text{eV},$$

whereas $2Kh^2(x-x_s)$, with the constants taken at $x=0.15$, gives $0.093$ eV. The estimate is about 10% high, mainly because both $K$ and $h$ fall as indium is added. That dependence is the next thing to include.

## Elastic energy of the real film

Let $s$ be the substrate lattice parameter and $a(x)$, $c(x)$ the relaxed film parameters. I take $a$, $c$ and the elastic constants to vary linearly with $x$. The strain, referred to the relaxed film, is

$$e=\frac{s-a}{a}=\frac sa-1 .$$

For a hexagonal film on its basal plane, the in-plane strains are $e_{xx}=e_{yy}=e$. The top surface is free, so the normal strain $e_z$ can relax. Shears do not couple linearly to these strains and are zero at the minimum. The energy density is

$$u=(C_{11}+C_{12})e^2+2C_{13}ee_z+\frac12C_{33}e_z^2 .$$

Setting $\partial u/\partial e_z=0$ gives

$$2C_{13}e+C_{33}e_z=0,\qquad e_z=-\frac{2C_{13}}{C_{33}}e .$$

On substitution, the cross term contributes $-4C_{13}^2e^2/C_{33}$ and the last term $+2C_{13}^2e^2/C_{33}$. Hence

$$u=Me^2,\qquad M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}} .$$

A cubic film on a cube face has the same form with $C_{13}=C_{12}$ and $C_{33}=C_{11}$. Multiplying by the relaxed volume per cation site, $V=\sqrt3a^2c/4$ for wurtzite, gives

$$w=Ke^2,\qquad K=VM .$$

For $x=0.15$, $M=447.4$ GPa and $V=23.98$ cubic angstrom. Since 1 eV per cubic angstrom is 160.2 GPa, $K=66.95$ eV.

## Differentiating the film energy

Let the free energy of the film be $F=Nf(x)$, with $N=N_A+N_B$ and $x=N_B/N$. The substrate fixes $s$ throughout. Since

$$\frac{\partial x}{\partial N_B}=\frac{1-x}{N},\qquad
\frac{\partial x}{\partial N_A}=-\frac xN,$$

the two potentials are

$$\mu_B=f+(1-x)f',\qquad \mu_A=f-xf' .$$

Their difference is

$$\mu_B-\mu_A=f' .$$

In this model the energies of coherent layers add. Exchanging atoms in one large uniform layer therefore costs the same $f'$ as exchanging them throughout a film of that composition.

The elastic part of $f'$ follows from $w=Ke^2$. With $h=a'/a$,

$$e'=-\frac{sa'}{a^2}=-\frac sa\frac{a'}a=-(1+e)h,$$

and the product rule gives

$$\boxed{w'=K'e^2-2Ke(1+e)h.}$$

The second term is the cost of changing the misfit. The first arises because the added species changes the stiffness and volume of the film.

For the film on GaN, $a=3.2425$ angstrom and $s=3.1900$ angstrom, so

$$e=\frac{3.1900-3.2425}{3.2425}=-0.01619 .$$

The misfit part is

$$-2(66.95)(-0.01619)(0.98381)(0.10794)=0.2302\ \text{eV}.$$

With $K'=-10.27$ eV, the modulus part is $-10.27(0.01619)^2=-0.0027$ eV. The total is $w'=0.2275$ eV.

**Limit: small misfit.** To leading order the misfit term is linear in $e$ and the modulus term quadratic, so near lattice match the first dominates and the simple result returns.

## When the larger species is favoured

It is tempting to say that misfit suppresses whichever species increases the strain. The derivative shows that the criterion is strain energy. For a compressed film with $B$ the larger species, $e=-|e|$ and

$$w'=K|e|\left[2(1+e)h+|e|\frac{K'}K\right].$$

Adding $B$ increases $|e|$, but it raises the energy when

$$2(1+e)h>-|e|\frac{K'}K .$$

The condition can fail when $B$ is much softer than $A$ and the compression is large enough compared with $h$. Softness alone is not enough: at small $|e|$ the misfit term still wins. As a trial, take an invented hexagonal pair with $a$ rising from 4.00 to 4.04 angstrom, $c$ fixed at 6.5 angstrom, and all elastic constants of $B$ equal to 40% of those of $A$. For $A$, let $C_{11}=C_{33}=400$, $C_{12}=150$ and $C_{13}=100$ GPa. On a substrate with $s=3.80$ angstrom, the strain grows in magnitude from $-0.0500$ for pure $A$ to $-0.0594$ for pure $B$. Nevertheless $w'=-0.147$ eV at $x=0.5$. With ideal mixing at 1000 K and a reservoir that gives $x=0.5$ without strain, the sum over atom numbers gives $x=0.930$. The species that increases the strain is strongly favoured. This pair only illustrates the sign: at $x=0.5$, $w'$ turns negative once the compression exceeds about 2.3%, and at 5 to 6% the dislocation estimate given at the end would favour relaxation at any thickness.

In the nitride example at $x=0.15$ the modulus term is about 1% of the misfit term, so the usual direction holds.

## Adding the chemistry of mixing

Indium and gallium do not mix ideally in the nitride. I use the regular-solution free energy

$$f_0=kT[x\ln x+(1-x)\ln(1-x)]+Wx(1-x),$$

a mean-field form for random mixing. The interaction $W=0.25$ eV is a rough value for relaxed alloys; the coherency energy $w$ is added separately. Terms linear in $x$ are absorbed into the zero of $D$. Differentiating $f=f_0+w$ gives the equilibrium condition

$$kT\ln\frac{x}{1-x}+W(1-2x)+w'(x)=D .$$

Solving for the composition ratio,

$$\frac{x}{1-x}=\exp\left[\frac{D-W(1-2x)}{kT}\right]\exp\left[-\frac{w'}{kT}\right].$$

At a stated $x$, the last factor is the suppression due to strain: $\exp(-0.2275/0.08617)=0.071$. The actual shift of composition must be found self-consistently, because both $W(1-2x)$ and $w'$ change with $x$.

I choose $D$ so that the film on GaN has $x=0.15$. The three terms are $-0.1495$, $0.1750$ and $0.2275$ eV, giving $D=0.253$ eV. As a test of the derivative, one atom was exchanged in a film of a million sites; the free energy changed by $0.2531$ eV, in agreement.

**Limit: no strain.** The same reservoir would give a strain-free film with $x=0.997$. This extreme value also reflects the miscibility gap. The strain-free curvature is

$$f_0''=\frac{kT}{x(1-x)}-2W,$$

which vanishes first at $x=0.221$. There $f_0'$ has a local maximum of only $0.031$ eV. A reservoir at $0.253$ eV lies above it, so the strain-free solution is on the indium-rich side.

A gap invites the worry that the direction of pulling might depend on which solution is followed. For the global minima it does not. Let $x$ minimise $f_0+w-Dx$, and let $x_0$ minimise $f_0-Dx$. Then

$$f_0(x)+w(x)-Dx\le f_0(x_0)+w(x_0)-Dx_0,$$

$$f_0(x_0)-Dx_0\le f_0(x)-Dx .$$

Adding these inequalities cancels all chemical terms and leaves

$$w(x)\le w(x_0).$$

At fixed $D$, misfit cannot select a composition with more strain energy than the strain-free choice would have on that substrate. No convexity was assumed. The inequality bounds the strain energy, but it does not confine $x$ between $x_0$ and the matched composition. With a gap the film can pass the match: on a substrate matched to $x=0.30$, a reservoir with $D=0.003$ eV gives $x_0=0.924$ without strain and $x=0.283$ with it.

## Changing the substrate

Growers can change the misfit by using a relaxed InGaN template. To follow the composition, first differentiate $w$ with respect to $s$ at fixed $x$. Since $\partial e/\partial s=1/a$,

$$w_s=\frac{2Ke}{a}.$$

Differentiating this with respect to $x$ gives

$$w_{xs}=2\left[\frac{K'e}{a}+\frac{Ke'}a-\frac{Kea'}{a^2}\right]
=\frac{2K}{a}\left[e\frac{K'}K-(1+2e)h\right].$$

Equilibrium is $f_0'(x)+w'(x,s)=D$. Holding $D$ and $T$ fixed while $s$ changes,

$$(f_0''+w'')\frac{dx}{ds}+w_{xs}=0,\qquad
\frac{dx}{ds}=-\frac{w_{xs}}{f_0''+w''}.$$

The denominator must be positive for a stable uniform film. Its elastic part is

$$w''=K''e^2+4K'ee'+2K(e')^2+2Kee'' .$$

Because $a$ is linear in $x$, $h'=-h^2$, and therefore $e''=-e'h-(1+e)h'=2(1+e)h^2$. For the film on GaN, the term $2K(e')^2$ is $1.510$ eV; the other terms reduce the total to $w''=1.385$ eV. The chemical curvature is $0.176$ eV. With $w_{xs}=-4.211$ eV per angstrom,

$$\frac{dx}{ds}=\frac{4.211}{0.176+1.385}=2.70\ \text{per angstrom}.$$

Changing $s$ slightly in the sum over atom numbers gives the same value to three figures.

For finite changes the direction can again be established without convexity. Let $x_1$ and $x_2$ be the minimisers on substrates $s_1<s_2$. Each has no more free energy on its own substrate than the other composition. Adding the two inequalities gives

$$\int_{s_1}^{s_2}ds\int_{x_1}^{x_2}dx\,w_{xs}\le0 .$$

If $w_{xs}<0$ throughout, $x_2$ cannot be smaller than $x_1$. For the nitride parameters, differences of the relaxed energy were negative at all sampled compositions from 0.02 to 0.98, on GaN and on a 10% indium template. At fixed $x$ the bracket in $w_{xs}$ is linear in $s$, so the sign also holds between those substrates.

The finite changes at fixed $D$ are:

| Template indium fraction | $s$ (angstrom) | Film $x$ | $e$ |
|---|---:|---:|---:|
| 0.00 | 3.1900 | 0.150 | -0.0162 |
| 0.05 | 3.2075 | 0.200 | -0.0161 |
| 0.10 | 3.2250 | 0.253 | -0.0164 |

The film gains about as much indium as the template, and its strain hardly changes. The reason is visible in $w'=D-f_0'$. Across the three films $f_0'$ is $0.026$, $0.031$ and $0.030$ eV. The chemical potential is nearly flat near its maximum, so the elastic term, and hence the strain, must stay nearly constant. This near equality is special to this range of composition: starting from $x=0.05$ or $0.30$ on GaN, the rise on the 5% template is $0.032$ or $0.066$, and with $W=0$ the rise from $0.15$ is $0.037$.

The third film lies beyond $x=0.221$, where a strain-free uniform alloy would be unstable. Coherency supplies the missing curvature for a uniform change of composition. This calculation does not decide whether the film is stable against lateral composition waves, which can relax near the free surface.

## When the supply is limited

A fixed $D$ describes an ample reservoir with free exchange. Growth from a beam or vapour has a finite metal supply. If every arriving metal atom is buried, the arrival ratio fixes $x$ and strain cannot pull it.

Consider the case between these limits. Gallium stays on the film, some indium desorbs, and the nitrogen potential is fixed. Local equilibrium then makes the indium potential equal to $\mu_B$ minus a constant, so indium desorbs at a rate proportional to $\exp(\mu_B/kT)$. From $\mu_B=f+(1-x)f'$,

$$\mu_B=kT\ln x+W(1-x)^2+w+(1-x)w' .$$

Let $R$ be the arriving indium-to-gallium ratio and $\lambda$ the share of indium lost on GaN. There, the incorporated ratio is $0.15/0.85=(1-\lambda)R$. With both fluxes and the temperature unchanged, the balance on another substrate is

$$\frac{x}{1-x}+\lambda R\exp\left(\frac{\mu_B-\mu_B^{\rm GaN}}{kT}\right)=R .$$

On the 5% template this gives $x=0.157$, $0.185$ and $0.206$ for $\lambda=0.1$, $0.5$ and $0.9$.

The last result exceeds the fixed-$D$ value of $0.200$, so fixed $D$ is not an upper bound on this growth model. As $\lambda\to1$, $R$ becomes large and the balance fixes $\mu_B$ instead of $D$. Differentiating $\mu_B(x,s)$ at constant value gives

$$w_s+(1-x)w_{xs}+(1-x)f''\frac{dx}{ds}=0,$$

$$\frac{dx}{ds}=-\frac{w_{xs}+w_s/(1-x)}{f''} .$$

Under compression $w_s<0$, which adds to the pull. On GaN, $w_s=-0.669$ eV per angstrom, and the response becomes $3.20$ instead of $2.70$ per angstrom.

## Comparison with real nitride growth

An indium fraction near 0.15, a temperature near 1000 K and wells a few nm thick are typical of blue InGaN emitters. The elastic and lattice parameters are rough but not far from typical; $W$ is less certain. Relaxed InGaN templates are used to raise indium incorporation, the direction found here. One assumption that growth can break is the ample reservoir. For the 5% template, limited supply changes the predicted rise in $x$ from $0.050$ to $0.007$ when 10% of the indium is lost on GaN, or to $0.035$ when half is lost. A template therefore helps most where indium desorption is substantial and the film remains coherent.

Other omissions can be sized by again fixing $x=0.15$ on GaN and calculating the rise on the 5% template. Cutting the elastic energy by 20%, an assumed allowance for hot, softer material or partial strain relief at growth steps, changes the rise from $0.0496$ to $0.0487$. Replacing $e$ by the finite-strain measure $e+e^2/2$ gives $0.0495$. The suppression factor itself is far more sensitive, being exponential in $w'$: these two changes move it from $0.071$ to $0.121$ and $0.076$, so it is known only roughly. Taking $W$ as $0.20$ or $0.30$ eV gives $0.046$ or $0.054$. A thermal expansion difference of $2\times10^{-6}$ per K between InN and GaN, over 700 K, changes their lattice mismatch by about 1.3% of its value. With lattice parameters linear in $x$, the misfit of the alloy film changes by about the same fraction.

Plastic relaxation is a more serious limit. Introducing an edge dislocation with Burgers length $b$ at depth $t$ releases energy $M|e|bt$ per unit length. In isotropic elasticity its own energy is approximately $Gb^2\ln(4t/b)/[4\pi(1-\nu)]$, where $G$ is the shear modulus, $\nu$ is Poisson's ratio and the factor 4 is a rough allowance for the core. Using $M=2G(1+\nu)/(1-\nu)$ and equating the energies gives

$$8\pi(1+\nu)|e|\frac tb=\ln\frac{4t}{b}.$$

For $\nu=0.2$ and $b$ equal to the GaN lattice parameter, $t$ is about 2 nm. This is only an order of magnitude: replacing the core factor 4 by 2 or 8 gives 1.4 or 2.8 nm, and the isotropic shear modulus is a further approximation: the anisotropic energy factor of the film, about 152 GPa in place of $G/(1-\nu)=186$ GPa, lowers $t$ to about 1.6 nm. Relaxation can thus become energetically favourable within the thickness of a typical well. It need not occur there: equal in-plane stresses exert no shear on basal or vertical glide planes, so dislocations need another route. If the film does relax fully, $w'$ vanishes and the pull from the substrate is lost.

The numerical output below lists the inputs and results.

## Table of computed values

```
Rough inputs: a, c (angstrom); C11 C12 C13 C33 C44 (GPa)
  GaN: 3.19 5.19 390 145 106 398 105
  InN: 3.54 5.7 223 115 92 224 48
temperature = 1000 K, kT = 0.08617 eV
mixing interaction W = 0.25 eV per site
Film on GaN, set composition x = 0.15
  relaxed film a = 3.2425 angstrom
  volume per cation site V = 23.976 angstrom^3
  biaxial modulus M = 447.4 GPa
  K = 66.952 eV, K' = -10.267 eV
  strain e = -0.01619, h = 0.10794
  strain energy w = 0.01755 eV per site
  misfit part of w' = 0.2302 eV
  modulus part of w' = -0.0027 eV
  total w' = 0.2275 eV
  factor exp(-w'/kT) = 0.0713
  exchange potential D = 0.2531 eV
  one-atom exchange in large film = 0.2531 eV
  strain-free x at same D = 0.9970
  chemical curvature = 0.1759 eV
  elastic curvature w'' = 1.3853 eV
  mixed derivative w_xs = -4.2107 eV/angstrom
  dx/ds formula = 2.6972 per angstrom
  dx/ds from sums = 2.6974 per angstrom
Same D: template x, s (angstrom), film x, sum x, e, w' (eV)
  0.00 3.1900 0.1500 0.1500 -0.01619 0.2275
  0.05 3.2075 0.1996 0.1996 -0.01606 0.2225
  0.10 3.2250 0.2533 0.2533 -0.01636 0.2229
Substrate matched to x=0.30, W=0: strain-free x -> film x
  0.10 -> 0.2407
  0.30 -> 0.3000
  0.60 -> 0.3597
Soft larger B (invented pair), s = 3.80 angstrom
  strain at x=0: -0.0500; at x=1: -0.0594
  w' at x=0.5: -0.1469 eV; x: 0.5 -> 0.9299
Limited supply: In share lost on GaN -> x on 5% template
  0.1 -> 0.1573
  0.5 -> 0.1847
  0.9 -> 0.2059
Rise of x from GaN to 5% template, x on GaN held fixed
  model: 0.0496
  elastic energy cut by 20%: 0.0487
  finite-strain measure: 0.0495
  W = 0.20 eV: 0.0463; W = 0.30 eV: 0.0535
rough critical thickness on GaN = 2.15 nm
  with Poisson ratio 0.2, core factor 4
thermal change of misfit = 1.28 percent
  from 2e-06 per K over 700 K
```
